# Which coherently prepared three-level atoms show quantum beats?: test program

```python
"""Quantum beats in spontaneous emission from V and Lambda three-level atoms.

Result under test: the photon flux <E^- E^+> of one V atom beats at the upper
splitting, whereas that of one Lambda atom does not beat at the lower splitting.
The squared mean field |<E^+>|^2 beats in both. Lambda beats return when the
final atom is measured in a superposition, or when several atoms emit in phase.

Symbols: a, b, c are atomic levels 0, 1, 2. V: a->c and b->c. Lambda: a->b, a->c.
p_a, p_b, p_c: initial populations; beta_b, beta_c: Lambda branching fractions.
Gamma: total decay rate of an upper level; delta: angular splitting / Gamma.
Inside the program time is in 1/Gamma, and flux and energy/hbar are in Gamma.
The field is a one-way continuum, discretized and diagonalized with the atom.
The optical carrier frequency is removed from upper levels and photons.
"""
import numpy as np
from scipy.linalg import eigh

lifetime_ns = 100.0
splitting_MHz = 20.0
gamma_SI = 1.0 / (lifetime_ns * 1e-9)
delta = 2 * np.pi * splitting_MHz * 1e6 / gamma_SI
p_a, p_b, p_c = 0.5, 0.3, 0.2
beta_b, beta_c = 0.6, 0.4

# Discretized continuum: the revival time 2 pi/spacing exceeds all times used.
n_modes, bandwidth = 600, 240.0
spacing = bandwidth / n_modes
offsets = (np.arange(n_modes) - (n_modes - 1) / 2) * spacing
# Smooth detector passband, flat over the lines, suppresses cutoff ringing.
edge = np.clip((np.abs(offsets) - bandwidth / 4) / (bandwidth / 4), 0, 1)
passband = np.cos(np.pi * edge / 2) ** 2
detector_distance = 0.5
t = np.linspace(0.3, 2.8, 251)       # retarded time, five beat periods
t_detector = t + detector_distance


def build_system(energies, transitions):
    """Diagonalize atom + field; transitions are (upper, lower, rate)."""
    size = 3 + n_modes * len(transitions)
    hamiltonian = np.zeros((size, size))
    hamiltonian[range(3), range(3)] = energies
    detector_rows = []
    for j, (upper, lower, rate) in enumerate(transitions):
        index = 3 + j * n_modes + np.arange(n_modes)
        omega = energies[upper] - energies[lower] + offsets
        hamiltonian[index, index] = energies[lower] + omega
        coupling = np.sqrt(rate * spacing / (2 * np.pi))
        hamiltonian[upper, index] = coupling
        hamiltonian[index, upper] = coupling
        detector_rows.append(np.sqrt(spacing / (2 * np.pi)) * passband
                             * np.exp(1j * omega * detector_distance))
    values, vectors = eigh(hamiltonian)
    return values, vectors, detector_rows, transitions


def observe(system, initial, analyser):
    """Return flux, squared mean field and atomic vector left by E^+."""
    values, vectors, rows, transitions = system
    coefficients = vectors[:3].T @ np.asarray(initial, complex)
    phases = np.exp(-1j * np.outer(values, t_detector))
    psi = vectors @ (coefficients[:, None] * phases)
    atom_left = np.zeros((3, t.size), complex)
    for j, (_, lower, _) in enumerate(transitions):
        block = psi[3 + j * n_modes:3 + (j + 1) * n_modes]
        atom_left[lower] += analyser[j] * (rows[j] @ block)
    flux = np.sum(np.abs(atom_left) ** 2, axis=0)
    mean_field = np.sum(psi[:3].conj() * atom_left, axis=0)
    return flux, np.abs(mean_field) ** 2, atom_left


def visibility(signal):
    """Beat amplitude / constant part, after allowing for exp(-Gamma t)."""
    basis = np.exp(-t)[:, None] * np.column_stack(
        (np.ones_like(t), np.cos(delta * t), np.sin(delta * t)))
    constant, cosine, sine = np.linalg.lstsq(basis, signal, rcond=None)[0]
    return np.hypot(cosine, sine) / constant


def close(computed, formula, tolerance=0.01):
    """Tolerance covers the finite width of the discretized continuum."""
    return np.max(np.abs(computed - formula)) < tolerance * np.max(formula)


energies_V = np.array([delta / 2, -delta / 2, 0.0])
energies_L = np.array([0.0, delta / 2, -delta / 2])
system_V = build_system(energies_V, [(0, 2, 1.0), (1, 2, 1.0)])
system_L = build_system(energies_L, [(0, 1, beta_b), (0, 2, beta_c)])
initial = np.sqrt([p_a, p_b, p_c])
analyser_x = np.array([1, 1]) / np.sqrt(2)
analyser_y = np.array([1, -1]) / np.sqrt(2)

# Flux and mean field from the joint quantum state, against derived formulas.
flux_V, mean_V, _ = observe(system_V, initial, analyser_x)
flux_L, mean_L, left_L = observe(system_L, initial, analyser_x)
decay = np.exp(-t)
formula_V = 0.5 * decay * (p_a + p_b
                           + 2 * np.sqrt(p_a * p_b) * np.cos(delta * t))
formula_L = 0.5 * p_a * decay
formula_mean_L = 0.5 * p_a * decay * (
    beta_b * p_b + beta_c * p_c
    + 2 * np.sqrt(beta_b * beta_c * p_b * p_c) * np.cos(delta * t))
assert close(flux_V, formula_V)
assert close(flux_L, formula_L)
assert close(mean_V, p_c * formula_V)
assert close(mean_L, formula_mean_L)
vis_V, vis_L = visibility(flux_V), visibility(flux_L)
vis_mean_V, vis_mean_L = visibility(mean_V), visibility(mean_L)
vis_V_formula = 2 * np.sqrt(p_a * p_b) / (p_a + p_b)
vis_mean_L_formula = (2 * np.sqrt(beta_b * beta_c * p_b * p_c)
                      / (beta_b * p_b + beta_c * p_c))
assert abs(vis_V - vis_V_formula) < 0.01
assert abs(vis_mean_L - vis_mean_L_formula) < 0.01
assert vis_L < 0.005

# A preparation phase shifts the V beat; an incoherent mixture removes it.
phase = 0.7
shifted = initial * np.array([1, np.exp(1j * phase), 1])
flux_shifted = observe(system_V, shifted, analyser_x)[0]
assert close(flux_shifted, 0.5 * decay * (
    p_a + p_b + 2 * np.sqrt(p_a * p_b) * np.cos(delta * t + phase)))
flux_only_a = observe(system_V, [1, 0, 0], analyser_x)[0]
flux_only_b = observe(system_V, [0, 1, 0], analyser_x)[0]
vis_mixture = visibility(p_a * flux_only_a + p_b * flux_only_b)
assert vis_mixture < 0.005

# Orthogonal V polarizations: summing both analyser outputs removes the beat.
flux_V_y = observe(system_V, initial, analyser_y)[0]
vis_unpolarized = visibility(flux_V + flux_V_y)
assert vis_unpolarized < 0.005

# Without lower-state amplitude the V flux beats although its mean field is zero.
upper_only = np.array([np.sqrt(p_a), np.sqrt(p_b), 0]) / np.sqrt(p_a + p_b)
flux_upper, mean_upper, _ = observe(system_V, upper_only, analyser_x)
vis_upper = visibility(flux_upper)
assert abs(vis_upper - vis_V_formula) < 0.01
assert np.max(mean_upper) < 1e-12

# Initial lower-state coherence has no influence on the Lambda flux.
flux_pure_a = observe(system_L, [1, 0, 0], analyser_x)[0]
assert np.max(np.abs(flux_L - p_a * flux_pure_a)) < 1e-10

# Measure the Lambda atom at a fixed time in (b +/- c)/sqrt(2).
measurement_time = 6.0
free_phase = np.exp(-1j * energies_L[:, None]
                    * (measurement_time - t_detector)[None, :])
later_atom = left_L * free_phase
joint_plus = np.abs(later_atom[1] + later_atom[2]) ** 2 / 2
joint_minus = np.abs(later_atom[1] - later_atom[2]) ** 2 / 2
for sign, joint in ((1, joint_plus), (-1, joint_minus)):
    assert close(joint, 0.25 * p_a * decay * (
        1 + sign * 2 * np.sqrt(beta_b * beta_c)
        * np.cos(delta * (measurement_time - t))))
vis_plus, vis_minus = visibility(joint_plus), visibility(joint_minus)
vis_joint_sum = visibility(joint_plus + joint_minus)
assert vis_joint_sum < 0.005

# Several Lambda atoms emitting in phase, with damping over the period neglected.
lowering = np.zeros((3, 3))
lowering[1, 0] = np.sqrt(beta_b / 2)
lowering[2, 0] = np.sqrt(beta_c / 2)
short_times = np.linspace(0, 2 * np.pi / delta, 101)


def many_atom_flux(number):
    """Apply the collective emission operator to the full product state."""
    collective = np.zeros((3 ** number, 3 ** number))
    for site in range(number):
        collective += np.kron(np.kron(np.eye(3 ** site), lowering),
                              np.eye(3 ** (number - site - 1)))
    result = []
    for time in short_times:
        one_atom = initial * np.exp(-1j * energies_L * time)
        state = np.ones(1, complex)
        for _ in range(number):
            state = np.kron(state, one_atom)
        result.append(np.linalg.norm(collective @ state) ** 2)
    return np.array(result)


many_visibility = {}
for number in (1, 2, 4):
    direct = many_atom_flux(number)
    pair_factor = (beta_b * p_b + beta_c * p_c
                   + 2 * np.sqrt(beta_b * beta_c * p_b * p_c)
                   * np.cos(delta * short_times))
    law = 0.5 * p_a * (number + number * (number - 1) * pair_factor)
    assert np.allclose(direct, law, rtol=1e-11, atol=1e-12)
    many_visibility[number] = ((direct.max() - direct.min())
                               / (direct.max() + direct.min()))

print(f"Upper-level lifetime: {lifetime_ns:.1f} ns")
print(f"Total decay rate Gamma: {gamma_SI:.3e} 1/s")
print(f"Level splitting: {splitting_MHz:.1f} MHz")
print(f"Beat period: {1e3 / splitting_MHz:.1f} ns")
print(f"Angular splitting / Gamma: {delta:.3f}")
print(f"Initial populations a, b, c: {p_a:.1f}, {p_b:.1f}, {p_c:.1f}")
print(f"Lambda branching to b, c: {beta_b:.1f}, {beta_c:.1f}")
print(f"Field modes per transition: {n_modes}")
print(f"Mode bandwidth / Gamma: {bandwidth:.0f}")
print("Formula values, all in 10^6 photons/s, at retarded time:")
print("t (ns) | V flux | Lambda flux | Lambda squared mean field")
for time in (0.5, 0.75, 1.0, 1.25):
    i = np.argmin(np.abs(t - time))
    row = np.array([formula_V[i], formula_L[i], formula_mean_L[i]])
    row *= gamma_SI / 1e6
    print(f"{t[i] * lifetime_ns:.0f} | {row[0]:.4f} | {row[1]:.4f} | {row[2]:.4f}")
print("Same quantities from diagonalization, in 10^6 photons/s:")
for time in (0.5, 0.75, 1.0, 1.25):
    i = np.argmin(np.abs(t - time))
    row = np.array([flux_V[i], flux_L[i], mean_L[i]]) * gamma_SI / 1e6
    print(f"{t[i] * lifetime_ns:.0f} | {row[0]:.4f} | {row[1]:.4f} | {row[2]:.4f}")
print("Beat visibilities (dimensionless), from diagonalization:")
print(f"V flux: {vis_V:.3f} (formula {vis_V_formula:.3f})")
print(f"Lambda flux: {vis_L:.3f}")
print(f"V squared mean field: {vis_mean_V:.3f}")
print(f"Lambda squared mean field: {vis_mean_L:.3f}"
      f" (formula {vis_mean_L_formula:.3f})")
print(f"V flux, incoherent upper states: {vis_mixture:.3f}")
print(f"V flux, both polarizations summed: {vis_unpolarized:.3f}")
print(f"V flux, no lower-state amplitude: {vis_upper:.3f}")
print(f"Atom measurement time T: {measurement_time * lifetime_ns:.0f} ns")
print(f"Lambda flux with atom found in (b+c)/sqrt2: {vis_plus:.3f}")
print(f"Lambda flux with atom found in (b-c)/sqrt2: {vis_minus:.3f}")
print(f"Conditioned visibility formula: {2 * np.sqrt(beta_b * beta_c):.3f}")
print(f"Sum of the two conditioned fluxes: {vis_joint_sum:.3f}")
print("In-phase Lambda atoms, undamped, direct product-state result:")
for number, value in many_visibility.items():
    print(f"N = {number}: beat visibility {value:.3f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Upper-level lifetime: 100.0 ns
Total decay rate Gamma: 1.000e+07 1/s
Level splitting: 20.0 MHz
Beat period: 50.0 ns
Angular splitting / Gamma: 12.566
Initial populations a, b, c: 0.5, 0.3, 0.2
Lambda branching to b, c: 0.6, 0.4
Field modes per transition: 600
Mode bandwidth / Gamma: 240
Formula values, all in 10^6 photons/s, at retarded time:
t (ns) | V flux | Lambda flux | Lambda squared mean field
50 | 4.7752 | 1.5163 | 0.7582
75 | 0.0600 | 1.1809 | 0.0236
100 | 2.8963 | 0.9197 | 0.4598
125 | 0.0364 | 0.7163 | 0.0143
Same quantities from diagonalization, in 10^6 photons/s:
50 | 4.7938 | 1.5222 | 0.7611
75 | 0.0602 | 1.1848 | 0.0237
100 | 2.9038 | 0.9221 | 0.4610
125 | 0.0365 | 0.7177 | 0.0144
Beat visibilities (dimensionless), from diagonalization:
V flux: 0.968 (formula 0.968)
Lambda flux: 0.000
V squared mean field: 0.968
Lambda squared mean field: 0.923 (formula 0.923)
V flux, incoherent upper states: 0.000
V flux, both polarizations summed: 0.000
V flux, no lower-state amplitude: 0.968
Atom measurement time T: 600 ns
Lambda flux with atom found in (b+c)/sqrt2: 0.980
Lambda flux with atom found in (b-c)/sqrt2: 0.980
Conditioned visibility formula: 0.980
Sum of the two conditioned fluxes: 0.000
In-phase Lambda atoms, undamped, direct product-state result:
N = 1: beat visibility 0.000
N = 2: beat visibility 0.190
N = 4: beat visibility 0.404
ALL CHECKS PASSED
```
